# The Lyddane-Sachs-Teller relation and the longitudinal phonon of GaAs

**Q:** You want to obtain the longitudinal optical phonon energy of GaAs from its transverse phonon energy and two permittivities. A permittivity says how much a crystal polarizes. Why should it know anything about a vibration frequency?

**A:** Because part of the static polarization comes from displacing the ions, and the spring that limits this displacement also sets the vibration frequency. To make that quantitative, take a cubic, undoped, harmonic crystal with two ions per cell. Let \(\mathbf w\) be the displacement of one ion relative to the other. If \(\mathbf F\) acts on the first ion and \(-\mathbf F\) on the second, then

\[
\ddot{\mathbf w}=\frac{\mathbf F}{m_1}+\frac{\mathbf F}{m_2}=\frac{\mathbf F}{\mu},\qquad \frac1\mu=\frac1{m_1}+\frac1{m_2}.
\]

For small \(\mathbf w\) and a macroscopic field \(\mathbf E\), the energy per cell at given field is quadratic. Cubic symmetry makes its coefficients scalars:

\[
U=\tfrac12\mu\omega_0^2w^2-Z^*e\,\mathbf w\cdot\mathbf E-\tfrac12\varepsilon_0(\varepsilon_\infty-1)v_0E^2 .
\]

Here \(v_0\) is the cell volume, \(Z^*\) an effective charge number, and \(\varepsilon_\infty\) the relative permittivity with the ions held still. The force is \(-\partial U/\partial\mathbf w\), and the cell dipole \(v_0\mathbf P\) is \(-\partial U/\partial\mathbf E\). Hence

\[
\mu\ddot{\mathbf w}=-\mu\omega_0^2\mathbf w+Z^*e\mathbf E,\qquad
\mathbf P=\frac{Z^*e}{v_0}\mathbf w+\varepsilon_0(\varepsilon_\infty-1)\mathbf E .
\]

The same charge appears in both equations because both come from one energy.

**Q:** An ion does not feel the macroscopic field. It feels the local field, including that of its neighbours' dipoles. Have you left that out?

**A:** It is contained in the coefficients. Take point ions with bare charges \(\pm Ze\), total polarizability \(\alpha\) per cell and a bare spring \(K\). At the tetrahedral sites of zincblende, the dipoles inside a surrounding sphere give no net field: their field tensor is traceless, and site symmetry makes it isotropic, so it vanishes. The sphere's boundary leaves \(\mathbf E_{\rm loc}=\mathbf E+\mathbf P/(3\varepsilon_0)\). With \(b=1/(3\varepsilon_0v_0)\) and \(v_0\mathbf P=Ze\mathbf w+\alpha\mathbf E_{\rm loc}\),

\[
\mathbf E_{\rm loc}=\mathbf E+b(Ze\mathbf w+\alpha\mathbf E_{\rm loc})
\quad\Rightarrow\quad
\mathbf E_{\rm loc}=\frac{\mathbf E+bZe\mathbf w}{1-b\alpha}.
\]

Substitution into the force and the dipole gives

\[
-K\mathbf w+Ze\mathbf E_{\rm loc}=-\left(K-\frac{bZ^2e^2}{1-b\alpha}\right)\mathbf w+\frac{Ze}{1-b\alpha}\mathbf E,
\]

\[
Ze\mathbf w+\alpha\mathbf E_{\rm loc}=\frac{Ze}{1-b\alpha}\mathbf w+\frac{\alpha}{1-b\alpha}\mathbf E .
\]

These have the form I started from, with \(Z^*=Z/(1-b\alpha)\) in both places and a softened spring \(\mu\omega_0^2\). Stability requires that spring to remain positive, and \(1-b\alpha>0\).

**Q:** Then what is the dielectric function?

**A:** Let all quantities vary as \(e^{-i\omega t}\), so that \(\ddot{\mathbf w}=-\omega^2\mathbf w\). The equation of motion gives

\[
\mathbf w=\frac{Z^*e}{\mu(\omega_0^2-\omega^2)}\mathbf E .
\]

Put this into \(\mathbf P\) and use \(\mathbf D=\varepsilon_0\mathbf E+\mathbf P=\varepsilon_0\varepsilon(\omega)\mathbf E\):

\[
\varepsilon(\omega)=\varepsilon_\infty+\frac{S}{\omega_0^2-\omega^2},\qquad
S=\frac{Z^{*2}e^2}{\varepsilon_0\mu v_0}.
\]

I have kept \(\varepsilon_\infty\) constant. It is the permittivity well above the phonon frequency but well below the electronic excitations. The static value \(\varepsilon_s\) is taken well below the phonon frequency, at fixed strain. Setting \(\omega=0\) gives \(S=(\varepsilon_s-\varepsilon_\infty)\omega_0^2\).

**Q:** That function has one resonance. Where do two phonon frequencies come from?

**A:** From Maxwell's equations, which treat the two polarizations differently. Consider a wave \(e^{i\mathbf q\cdot\mathbf r-i\omega t}\) without free charge. Then \(\mathbf q\cdot\mathbf D=0\). In a longitudinal wave \(\mathbf D\) is parallel to \(\mathbf q\), so \(\mathbf D\) itself must vanish:

\[
\varepsilon_0\varepsilon(\omega)\mathbf E=0 .
\]

Could \(\mathbf E\) vanish instead? For a polar mode, with \(Z^*\neq0\), the condition \(\mathbf D=Z^*e\mathbf w/v_0=0\) would then force \(\mathbf w=0\), and there would be no vibration. The longitudinal frequency \(\omega_{LO}\) is therefore the zero of \(\varepsilon\).

For a transverse wave, the two curl equations read \(\mathbf q\times\mathbf E=\omega\mathbf B\) and \(\mathbf q\times\mathbf B=-\omega\varepsilon\mathbf E/c^2\). Apply \(\mathbf q\times\) to the first. Since \(\mathbf q\cdot\mathbf E=0\), the left side is \(-q^2\mathbf E\), and

\[
-q^2\mathbf E=\omega\,\mathbf q\times\mathbf B=-\frac{\omega^2}{c^2}\varepsilon\mathbf E
\quad\Rightarrow\quad c^2q^2=\omega^2\varepsilon(\omega).
\]

On the lower branch, when \(cq\gg\omega\), \(\varepsilon\) must be very large, so the frequency approaches the pole from below. Thus \(\omega_{TO}=\omega_0\).

**Q:** And if \(q\) is not large compared with \(\omega/c\)?

**A:** Then the transverse phonon mixes with light and the identification fails. At \(q=0\) the equation becomes \(\omega^2\varepsilon=0\), whose nonzero solution is \(\omega_{LO}\). With no wavevector to define a direction, the upper transverse branch meets the longitudinal mode. The transverse frequency meant here belongs to the window \(\omega/c\ll q\ll\pi/a\), with \(a\) the lattice constant. The upper limit lets us ignore phonon dispersion.

**Q:** Now connect the zero, the pole and the permittivities.

**A:** Put the dielectric function over one denominator:

\[
\varepsilon(\omega)=\varepsilon_\infty\,
\frac{\omega_{TO}^2+S/\varepsilon_\infty-\omega^2}{\omega_{TO}^2-\omega^2}.
\]

Its zero is at \(\omega_{LO}^2=\omega_{TO}^2+S/\varepsilon_\infty\), so

\[
\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}.
\]

At \(\omega=0\) this becomes

\[
\boxed{\frac{\omega_{LO}^2}{\omega_{TO}^2}=\frac{\varepsilon_s}{\varepsilon_\infty}}
\]

which is the Lyddane-Sachs-Teller relation. The charge, mass and cell volume have dropped out.

**Q:** I would like to see it survive in a lattice where nobody has assumed a macroscopic dielectric function.

**A:** Take a zincblende lattice of polarizable point ions, in Gaussian units with unit cube edge: charges \(\pm1\), polarizabilities 0.012 and 0.024, masses 1 and 1.5, and a bare spring constant of 80. Sum the dipole fields over the infinite lattice at a very small wavevector and diagonalize the equations of motion. This gives \((\omega_{LO}/\omega_{TO})^2=2.519813\). Separately, the response to a transverse field gives \(\varepsilon_\infty=5.5602\) with the ions clamped and \(\varepsilon_s=14.0107\) with them free. Their ratio is also 2.519813. These are model parameters chosen to make local fields strong, not those of GaAs.

**Q:** What physically stiffens the longitudinal mode?

**A:** The field it creates. Setting \(\mathbf D=0\) gives

\[
\varepsilon_0\varepsilon_\infty\mathbf E+\frac{Z^*e}{v_0}\mathbf w=0
\quad\Rightarrow\quad
\mathbf E=-\frac{Z^*e}{\varepsilon_0\varepsilon_\infty v_0}\mathbf w .
\]

The force \(Z^*e\mathbf E\) opposes the displacement whatever the sign of \(Z^*\). The equation of motion becomes

\[
\mu\ddot{\mathbf w}=-\left(\mu\omega_{TO}^2+\frac{Z^{*2}e^2}{\varepsilon_0\varepsilon_\infty v_0}\right)\mathbf w .
\]

For a given \(Z^*\), electronic screening weakens the restoring field by the factor \(1/\varepsilon_\infty\). In the window above, a transverse wave has almost no macroscopic field, so it lacks this extra spring.

Two limits follow. In silicon and germanium, inversion about a bond centre exchanges the two identical atoms. It leaves \(\mathbf w\) unchanged but reverses \(\mathbf P\), so \(Z^*=0\) and the two frequencies coincide at long wavelength. If instead \(\omega_{TO}\) goes to zero at fixed \(S\) and \(\varepsilon_\infty\), then \(\varepsilon_s\) diverges while \(\omega_{LO}\) stays finite at \(\sqrt{S/\varepsilon_\infty}\).

**Q:** Now give me the number for GaAs.

**A:** Rough typical values near room temperature are \(\hbar\omega_{TO}=33.2\) meV, \(\varepsilon_s=12.9\) and \(\varepsilon_\infty=10.9\). Then

\[
\frac{\varepsilon_s}{\varepsilon_\infty}=\frac{12.9}{10.9}=1.1835,\qquad
\hbar\omega_{LO}=33.2\times\sqrt{1.1835}=33.2\times1.0879=36.1\ \text{meV}.
\]

This corresponds to 291 cm\(^{-1}\). The splitting is 2.9 meV. The restoring field adds 18% to the transverse stiffness, and the square root turns this into a 9% rise in frequency.

The splitting also fixes the size of the effective charge. From the two expressions for \(S\),

\[
|Z^*|=\frac{\omega_{TO}}{e}\sqrt{\varepsilon_0(\varepsilon_s-\varepsilon_\infty)\mu v_0}.
\]

With masses 69.72 and 74.92 u, \(\mu=36.11\) u. With \(a=0.565\) nm, \(v_0=a^3/4=0.04509\) nm\(^3\). The result is \(|Z^*|\approx2.2\). It measures the dipole produced by moving the ions, including the electrons' response, and is not a static charge residing on an atom.

**Q:** The splitting depends on a small difference between two large permittivities. How much can I trust 36.1 meV?

**A:** For small input changes, the logarithm of the relation gives

\[
\frac{\delta\omega_{LO}}{\omega_{LO}}=\frac{\delta\omega_{TO}}{\omega_{TO}}
+\frac12\frac{\delta\varepsilon_s}{\varepsilon_s}
-\frac12\frac{\delta\varepsilon_\infty}{\varepsilon_\infty}.
\]

Allow 0.1 meV for the transverse energy and 0.2 for each permittivity, as rough uncertainties. Raising each input in turn, with the other two fixed, changes the result by \(+0.11\), \(+0.28\) and \(-0.33\) meV. If the errors are independent, their combined size is 0.44 meV. The splitting is therefore uncertain by about 15%, although the longitudinal energy is uncertain by only about 1%.

There is also a question of logic. If \(\varepsilon_s\) was itself deduced from measured phonon frequencies through this relation, the calculation returns what was put in. It is a prediction only if \(\varepsilon_s\) has another source, such as a capacitance measurement above the crystal's mechanical resonances, where the strain cannot follow the field.

**Q:** Real phonons decay. Does damping spoil the relation?

**A:** Add a friction force \(-\mu\gamma\dot{\mathbf w}\). The denominator of the ionic term becomes \(\omega_{TO}^2-\omega^2-i\gamma\omega\), and the zero obeys

\[
\omega^2+i\gamma\omega-\omega_{LO}^2=0,\qquad
\omega=-\frac{i\gamma}{2}\pm\sqrt{\omega_{LO}^2-\frac{\gamma^2}{4}} .
\]

For weak damping the squared modulus is \(\gamma^2/4+\omega_{LO}^2-\gamma^2/4=\omega_{LO}^2\), so the relation holds for the modulus. The real part falls by about \(\gamma^2/(8\omega_{LO})\). With a rough \(\hbar\gamma=0.3\) meV, that is \(3\times10^{-4}\) meV. This holds for a constant \(\gamma\). Real anharmonic decay depends on frequency, and causality then ties to it a frequency shift that differs between the pole and the zero. The departure from the relation can therefore be much larger than this estimate.

**Q:** What about a crystal with several polar modes?

**A:** Keep the crystal cubic, so that \(\varepsilon\) is still a scalar; in a uniaxial or orthorhombic crystal what follows holds separately for each principal axis, with only the modes polarized along it. Each polar mode adds a pole. Over a common denominator, the numerator and denominator are polynomials of equal degree in \(\omega^2\), and the ratio tends to \(\varepsilon_\infty\) at high frequency. Factoring both and setting \(\omega=0\) gives

\[
\prod_j\frac{\omega_{LO,j}^2}{\omega_{TO,j}^2}=\frac{\varepsilon_s}{\varepsilon_\infty}.
\]

As an example, take \(\varepsilon_\infty=5\) and transverse energies of 20 and 35 meV, with contributions 1.5 and 1.0 to \(\varepsilon_s\). The zeros lie at 22.14 and 38.73 meV. The squared ratios are 1.2250 and 1.2245, while \(\varepsilon_s/\varepsilon_\infty=1.5\). Neither pair obeys the one-mode relation, but the product does. The near equality of the two ratios is not required: if the second strength goes to zero, the second ratio goes to 1 and the first does not.

**Q:** A transistor channel contains electrons. You assumed there were none.

**A:** That assumption matters. At long wavelength, free electrons of density \(n\) and mass \(m\) add \(-\varepsilon_\infty\omega_p^2/\omega^2\) to \(\varepsilon\), with \(\omega_p^2=ne^2/(\varepsilon_0\varepsilon_\infty m)\). Multiply the condition \(\varepsilon=0\) by \(\omega^2(\omega_{TO}^2-\omega^2)/\varepsilon_\infty\):

\[
\omega^2(\omega_{LO}^2-\omega^2)-\omega_p^2(\omega_{TO}^2-\omega^2)=0,
\]

\[
\omega^4-(\omega_{LO}^2+\omega_p^2)\omega^2+\omega_p^2\omega_{TO}^2=0 .
\]

For \(n=10^{17}\) cm\(^{-3}\) and \(m=0.067\) electron masses, \(\hbar\omega_p=13.7\) meV. The upper solution is 36.6 meV, about 0.5 meV above the undoped value. The zero-temperature Fermi energy is 11.7 meV, against a thermal energy of 25.9 meV at 300 K, so this gas is not strongly degenerate.

**Q:** Can I use that shifted energy for the phonon an electron emits?

**A:** Not without a better electron response. An electron at the emission threshold has \(\hbar^2k^2/(2m)=\hbar\omega_{LO}\) and gives up all its momentum, so \(q=k=0.252\) nm\(^{-1}\). Its speed is \(v=\hbar k/m\), hence \(qv=\hbar k^2/m=2\omega_{LO}\). This electron crosses two wavelengths during one oscillation. The electrons of the surrounding gas, which do the screening, are not much slower. At 300 K a typical thermal velocity along \(\mathbf q\) is \(\sqrt{k_BT/m}\), which gives \(qv=\omega_{LO}\sqrt{2k_BT/(\hbar\omega_{LO})}\approx1.2\,\omega_{LO}\). The long-wavelength formula needs \(qv\ll\omega\) for these electrons, so it fails here.

The undoped result does suit this wavevector. It lies far above \(\omega_{LO}/c=1.83\times10^{-4}\) nm\(^{-1}\) and far below the zone-edge value \(2\pi/a=11.12\) nm\(^{-1}\). Retardation lowers the transverse energy by only \(1.5\times10^{-5}\) meV. If the longitudinal branch falls by a rough 6 meV to the zone edge, following a squared sine, it has fallen by 0.008 meV at this wavevector.

**Q:** A channel also has surfaces.

**A:** They add modes of their own. At a flat boundary with vacuum, take a potential that decays as \(e^{-q|z|}\) on both sides, neglecting retardation. The normal electric fields are then opposite, and continuity of normal \(\mathbf D\) requires \(\varepsilon=-1\). Therefore

\[
\varepsilon_\infty(\omega_{LO}^2-\omega^2)=-(\omega_{TO}^2-\omega^2).
\]

Collect the terms in \(\omega^2\) and use \(\varepsilon_\infty\omega_{LO}^2=\varepsilon_s\omega_{TO}^2\):

\[
\omega^2=\omega_{TO}^2\,\frac{\varepsilon_s+1}{\varepsilon_\infty+1}.
\]

This gives 35.9 meV, 0.24 meV below the bulk longitudinal energy. It is an additional mode, not a shift of the bulk one. A real barrier or gate dielectric needs its own permittivity in the boundary condition.

**Q:** So how does the model stand beside a real GaAs device?

**A:** The inputs are ordinary rough values for GaAs, and the result agrees with the known longitudinal energy of roughly 36 meV. Free carriers give the largest shift estimated here, but only for the long-wavelength mode: at \(10^{17}\) cm\(^{-3}\) they move it by about 0.5 meV, as much as the input uncertainty, and at \(10^{18}\) cm\(^{-3}\) the same equation gives more than 10 meV. Neither the size nor the sign carries over to the phonon an electron emits, since at that wavevector the gas can screen the restoring field and lower the energy instead. Heating the channel by 100 K lowers the energy by about 0.2 meV, for a rough transverse slope of \(-0.002\) meV/K and a fixed permittivity ratio. The frequency dependence of the electronic response, modelled by one excitation at a rough 5 eV, changes it by only about \(10^{-4}\) meV. For an undoped region near room temperature, the inputs support \(36.1\pm0.4\) meV; the numerical output lists the separate contributions.

## Computed results

```
Lattice model eps_inf, eps_s: 5.5602, 14.0107
Lattice model eps_s/eps_inf: 2.519813
Lattice model (LO/TO)^2: 2.519813
GaAs input TO energy: 33.2 meV
GaAs input eps_s, eps_inf: 12.9, 10.9
GaAs eps_s/eps_inf: 1.1835
GaAs sqrt(eps_s/eps_inf): 1.0879
GaAs LO energy from relation: 36.12 meV
GaAs LO energy from zero of eps: 36.12 meV
GaAs LO wavenumber: 291 cm^-1
LO minus TO: 2.92 meV
Added stiffness / TO stiffness: 0.1835
Input lattice constant: 0.565 nm
Input masses Ga, As: 69.72, 74.92 u
Reduced mass: 36.11 u
Cell volume: 0.04509 nm^3
Effective charge Z*: 2.18 e
Input uncertainty TO: 0.1 meV; each eps: 0.2
LO change, TO raised: +0.11 meV
LO change, eps_s raised: +0.28 meV
LO change, eps_inf raised: -0.33 meV
Combined LO uncertainty: 0.44 meV
Damping input: 0.3 meV
Damping shift of real part: -3.1e-04 meV
TO slope input: -0.002 meV/K; heating: 100 K
LO heating shift at fixed eps ratio: -0.22 meV
Electron density: 1e+17 cm^-3
Electron mass input: 0.067 m_e
Screened plasma energy: 13.74 meV
Upper coupled mode: 36.57 meV
Plasmon coupling shift: +0.46 meV
Zero-temperature Fermi energy: 11.7 meV
Thermal energy at 300 K: 25.9 meV
Light wavevector at LO energy: 1.83e-04 nm^-1
Electron threshold wavevector: 0.252 nm^-1
Zone-edge wavevector 2 pi/a: 11.12 nm^-1
Input LO drop to zone edge: 6.0 meV
Dispersion shift at electron q: -0.0076 meV
Retardation shift of TO: -1.5e-05 meV
Electronic excitation input: 5.0 eV
Electronic dispersion shift: -1.3e-04 meV
Vacuum-interface mode: 35.88 meV
Interface mode minus LO: -0.24 meV
Two-mode inputs TO: 20.0, 35.0 meV
Two-mode inputs strengths: 1.5, 1.0; eps_inf 5.0
Two-mode LO energies: 22.14, 38.73 meV
Two-mode squared ratios: 1.2250, 1.2245
Two-mode product: 1.5000
Two-mode eps_s/eps_inf: 1.5000
```
